# Parallel tempering for fringe-order ambiguity in film thickness: a numerical check

```python
"""Parallel tempering for a film thickness with fringe-order ambiguity.

Result under test: tempered replicas reproduce the probabilities of all
thickness modes found by direct one-dimensional integration.
d: thickness (nm); lam: wavelength (nm); n, ns: film and substrate index;
R: reflectance; sigma: noise of R; E: half the sum of squared scaled residuals;
beta: power of the likelihood; mode m: cell one fringe period wide, centred
m periods from the simulated thickness. The prior is uniform in a window.
"""
import numpy as np
from scipy.optimize import minimize_scalar

N_FILM, N_SIC = 1.46, 2.63          # rough values for oxide and SiC, red light
D_TRUE, D_LOW, D_HIGH = 1030.0, 500.0, 1500.0
LAM0, SPACING, SIGMA = 633.0, 2.0, 0.004
OFFSETS = np.arange(-2, 3)
LAM = LAM0 + SPACING * OFFSETS
NOISE = np.array([0.6, -0.9, 0.3, 0.8, -0.5])   # chosen, in units of sigma
PERIOD = LAM0 / (2 * N_FILM)
MODES = np.arange(-2, 3)


def reflectance(d, lam=LAM, n=N_FILM, ns=N_SIC):
    theta = 4 * np.pi * n * np.asarray(d, float)[..., None] / lam
    r, s = (1 - n) / (1 + n), (n - ns) / (n + ns)
    denominator = 1 + (r * s)**2 + 2 * r * s * np.cos(theta)
    return 1 - (1 - r**2) * (1 - s**2) / denominator


def phase_slope(d, lam):
    """Derivative of reflectance with respect to the round-trip phase."""
    theta = 4 * np.pi * N_FILM * d / lam
    r = (1 - N_FILM) / (1 + N_FILM)
    s = (N_FILM - N_SIC) / (N_FILM + N_SIC)
    denominator = 1 + (r * s)**2 + 2 * r * s * np.cos(theta)
    return (-2 * r * s * (1 - r**2) * (1 - s**2) * np.sin(theta)
            / denominator**2)


def energy(d, data, lam=LAM, n=N_FILM, ns=N_SIC):
    residual = (data - reflectance(d, lam, n, ns)) / SIGMA
    return 0.5 * np.sum(residual**2, axis=-1)


def cell(d):
    return np.rint((np.asarray(d) - D_TRUE) / PERIOD).astype(int) + 2


# Reflectance formula against the solved field-continuity equations
for thickness in (137.0, 610.0, 1030.0):
    for lam in (500.0, 633.0):
        e = np.exp(2j * np.pi * N_FILM * thickness / lam)
        matrix = np.array([[-1, 1, 1, 0], [1, N_FILM, -N_FILM, 0],
                           [0, e, 1 / e, -1],
                           [0, N_FILM * e, -N_FILM / e, -N_SIC]])
        amplitude = np.linalg.solve(matrix, np.array([1, 1, 0, 0]))[0]
        formula = reflectance(thickness, np.array([lam]))[0]
        assert abs(abs(amplitude)**2 - formula) < 1e-12

DATA = reflectance(D_TRUE) + SIGMA * NOISE
GRID = np.linspace(D_LOW, D_HIGH, 100001)
GRID_CELL = cell(GRID)
GRID_ENERGY = energy(GRID, DATA)


def posterior(data, n=N_FILM, ns=N_SIC):
    """Mode probabilities, and mean and deviation within the central mode."""
    e = energy(GRID, data, LAM, n, ns)
    weight = np.exp(-(e - e.min()))
    weight[[0, -1]] *= 0.5
    weight /= weight.sum()
    probability = np.bincount(GRID_CELL, weight, minlength=5)
    central = weight * (GRID_CELL == 2)
    central /= central.sum()
    mean = np.sum(central * GRID)
    return probability, mean, np.sqrt(np.sum(central * (GRID - mean)**2))


P_INT, MEAN0, SD0 = posterior(DATA)
coarse = np.exp(-(GRID_ENERGY[::10] - GRID_ENERGY.min()))
coarse_p = np.bincount(GRID_CELL[::10], coarse, minlength=5) / coarse.sum()
assert np.max(abs(coarse_p - P_INT)) < 1e-6

# Peak width and Laplace weights against integration
slope0 = abs(phase_slope(D_TRUE, LAM0))
SD_FORMULA = SIGMA * LAM0 / (4 * np.pi * N_FILM * slope0 * np.sqrt(len(LAM)))
assert abs(SD_FORMULA / SD0 - 1) < 0.04


def find_peak(m, data, lam=LAM):
    centre = D_TRUE + m * PERIOD
    fit = minimize_scalar(lambda x: float(energy(x, data, lam)),
                          bounds=(centre - 10, centre + 10),
                          method="bounded", options={"xatol": 1e-7})
    return fit.x, fit.fun


peaks = np.array([find_peak(m, DATA) for m in MODES])
h = 0.05
curvature = (energy(peaks[:, 0] + h, DATA) + energy(peaks[:, 0] - h, DATA)
             - 2 * energy(peaks[:, 0], DATA)) / h**2
P_LAPLACE = np.exp(-(peaks[:, 1] - peaks[:, 1].min())) / np.sqrt(curvature)
P_LAPLACE /= P_LAPLACE.sum()
assert np.max(abs(P_LAPLACE / P_INT - 1)) < 0.01


# Cost of a wrong fringe order: linearised law against direct minimisation
def order_cost(m, lam):
    q, g2 = 1 / lam, phase_slope(D_TRUE, lam)**2
    spread = g2.sum() - np.sum(g2 * q)**2 / np.sum(g2 * q**2)
    return 0.5 * (2 * np.pi * m / SIGMA)**2 * spread


clean = reflectance(D_TRUE)
direct_cost = {m: find_peak(m, clean)[1] for m in (-2, -1, 1, 2)}
for m, value in direct_cost.items():
    assert abs(order_cost(m, LAM) / value - 1) < 0.05
q = 1 / LAM
SIMPLE_COST = (2 * np.pi**2 * len(LAM) * (slope0 / SIGMA)**2
               * np.var(q) / np.mean(q**2))
assert abs(SIMPLE_COST / direct_cost[1] - 1) < 0.10
TARGET = np.log(1000.0)
wide_spacing = SPACING * np.sqrt(TARGET / SIMPLE_COST)
wide_lam = LAM0 + wide_spacing * OFFSETS
wide_cost = find_peak(1, reflectance(D_TRUE, wide_lam), wide_lam)[1]
assert abs(wide_cost / TARGET - 1) < 0.25

# Exchange rate of two harmonic replicas from its defining double integral
RATIO = 3.0
x = np.linspace(-10, 10, 801)
cold = np.exp(-x**2 / 2)
hot = np.exp(-x**2 / (2 * RATIO))
cold, hot = cold / cold.sum(), hot / hot.sum()
harmonic_integral = np.minimum(np.outer(cold, hot), np.outer(hot, cold)).sum()
HARMONIC = 4 / np.pi * np.arctan(1 / np.sqrt(RATIO))
assert abs(harmonic_integral - HARMONIC) < 1e-3

# Parallel tempering: independent ensembles advance side by side
BETAS = np.append(RATIO**(-np.arange(7.0)), 0.0)
ENSEMBLES, BURN, SWEEPS = 200, 500, 6000
rng = np.random.default_rng(7421)
levels = len(BETAS)
step = np.zeros(levels)
step[:-1] = 2.4 * SD_FORMULA / np.sqrt(BETAS[:-1])
d = rng.uniform(D_LOW, D_HIGH, (ENSEMBLES, levels))
e = energy(d, DATA)
occupancy = np.zeros((ENSEMBLES, 5))
swap_sum = np.zeros((ENSEMBLES, levels - 1))
swap_count = np.zeros(levels - 1)
rows = np.arange(ENSEMBLES)
changes, previous = 0, None
for sweep in range(BURN + SWEEPS):
    trial = d + step * rng.standard_normal(d.shape)
    trial[:, -1] = rng.uniform(D_LOW, D_HIGH, ENSEMBLES)
    trial_e = energy(trial, DATA)
    accept = ((trial >= D_LOW) & (trial <= D_HIGH)
              & (rng.exponential(size=d.shape) > BETAS * (trial_e - e)))
    d, e = np.where(accept, trial, d), np.where(accept, trial_e, e)
    a = np.arange(sweep % 2, levels - 1, 2)
    b = a + 1
    log_ratio = (BETAS[a] - BETAS[b]) * (e[:, a] - e[:, b])
    chance = np.exp(np.minimum(0.0, log_ratio))
    swap = rng.random(chance.shape) < chance
    da, db, ea, eb = d[:, a], d[:, b], e[:, a], e[:, b]
    d[:, a], d[:, b] = np.where(swap, db, da), np.where(swap, da, db)
    e[:, a], e[:, b] = np.where(swap, eb, ea), np.where(swap, ea, eb)
    if sweep >= BURN:
        now = cell(d[:, 0])
        occupancy[rows, now] += 1
        swap_sum[:, a] += chance
        swap_count[a] += 1
        if previous is not None:
            changes += np.count_nonzero(now != previous)
        previous = now
occupancy /= SWEEPS
P_PT = occupancy.mean(axis=0)
SE_PT = occupancy.std(axis=0, ddof=1) / np.sqrt(ENSEMBLES)
assert np.all(abs(P_PT - P_INT) < 4.5 * SE_PT)
assert np.max(abs(P_PT - P_INT)) < 0.02
assert changes > 0

# Sampled exchange rates against the energy distributions on the grid
swap_each = swap_sum / swap_count
swap_mean = swap_each.mean(axis=0)
swap_se = swap_each.std(axis=0, ddof=1) / np.sqrt(ENSEMBLES)
sorted_energy = np.sort(GRID_ENERGY)
swap_grid = []
for beta_cold, beta_hot in zip(BETAS[:-1], BETAS[1:]):
    wc = np.exp(-beta_cold * (sorted_energy - sorted_energy[0]))
    wh = np.exp(-beta_hot * (sorted_energy - sorted_energy[0]))
    wc, wh = wc / wc.sum(), wh / wh.sum()
    swap_grid.append(2 * np.sum(wc * (np.cumsum(wh) - wh / 2)))
swap_grid = np.array(swap_grid)
assert np.all(abs(swap_mean - swap_grid) < 5 * swap_se + 1e-3)

# Plain Metropolis chains, one hundred started in each peak
start = np.repeat(peaks[:, 0], 100)
plain, plain_e = start.copy(), energy(start, DATA)
left = np.zeros(len(start), bool)
for sweep in range(SWEEPS):
    trial = plain + step[0] * rng.standard_normal(len(plain))
    trial_e = energy(trial, DATA)
    accept = ((trial >= D_LOW) & (trial <= D_HIGH)
              & (rng.exponential(size=len(plain)) > trial_e - plain_e))
    plain = np.where(accept, trial, plain)
    plain_e = np.where(accept, trial_e, plain_e)
    left |= cell(plain) != cell(start)
assert not left.any()
between = (GRID > peaks[2, 0]) & (GRID < peaks[3, 0])
barrier = GRID_ENERGY[between].max() - peaks[2, 1]

# Calibration over fresh thicknesses and fresh noise
TRIALS = 4000
true_d = rng.uniform(D_LOW, D_HIGH, TRIALS)
fresh = reflectance(true_d) + SIGMA * rng.standard_normal((TRIALS, len(LAM)))
cal_grid = np.linspace(D_LOW, D_HIGH, 4001)
cal_r = reflectance(cal_grid)
membership = np.eye(5)[cell(cal_grid)]
membership[[0, -1]] *= 0.5
stated, correct = [], []
for first in range(0, TRIALS, 500):
    y = fresh[first:first + 500]
    log_like = (y @ cal_r.T - 0.5 * np.sum(cal_r**2, axis=1)) / SIGMA**2
    weight = np.exp(log_like - log_like.max(axis=1, keepdims=True))
    p = weight @ membership
    p /= p.sum(axis=1, keepdims=True)
    stated.extend(p.max(axis=1))
    correct.extend(p.argmax(axis=1) == cell(true_d[first:first + 500]))
stated, correct = np.array(stated), np.array(correct)
cal_se = np.sqrt(np.sum(stated * (1 - stated))) / TRIALS
assert abs(correct.mean() - stated.mean()) < 4 * cal_se

# Neglected effects, with rough sizes as inputs
INDEX_ERROR, DISPERSION, GAIN_ERROR = 0.005, -3e-5, 0.02
p_index, mean_index, _ = posterior(DATA, n=N_FILM + INDEX_ERROR)
expected_shift = -D_TRUE * INDEX_ERROR / N_FILM
assert abs((mean_index - MEAN0) / expected_shift - 1) < 0.10
p_disp, mean_disp, _ = posterior(DATA, n=N_FILM + DISPERSION * (LAM - LAM0))
p_gain, mean_gain, _ = posterior(DATA * (1 + GAIN_ERROR))
front = reflectance(D_TRUE, np.array([LAM0]))[0]
back = ((N_SIC - 1) / (N_SIC + 1))**2
back_light = (1 - front)**2 * back / (1 - front * back)
CHANNEL_WIDTH = 1.0
fine = np.linspace(-CHANNEL_WIDTH / 2, CHANNEL_WIDTH / 2, 201)
blur = max(abs(reflectance(D_TRUE, lam + fine).mean()
               - reflectance(D_TRUE, np.array([lam]))[0]) for lam in LAM)
BIREFRINGENCE, OFFCUT = 0.05, 4.0
angle = np.radians(OFFCUT)
ns_tilt = 1 / np.sqrt(np.cos(angle)**2 / N_SIC**2
                      + np.sin(angle)**2 / (N_SIC + BIREFRINGENCE)**2)
tilt = np.max(abs(reflectance(D_TRUE, ns=ns_tilt) - clean))

print(f"indices (1): film {N_FILM}, SiC {N_SIC}")
print(f"simulated thickness {D_TRUE:.0f} nm; prior {D_LOW:.0f}-{D_HIGH:.0f} nm")
print("channels (nm):", *[f"{v:.0f}" for v in LAM])
print("chosen noise (sigma):", *[f"{v:.1f}" for v in NOISE])
print(f"reflectance noise sigma (1): {SIGMA}")
print("simulated reflectance (1):", *[f"{v:.5f}" for v in DATA])
print(f"fringe period: {PERIOD:.2f} nm; phase slope |g|: {slope0:.5f} /rad")
print(f"peak deviation: formula {SD_FORMULA:.3f}, integral {SD0:.3f} nm")
print(f"mean thickness within central mode: {MEAN0:.3f} nm")
print("mode | peak nm | E (1) | P integral | P Laplace | P tempering | SE")
for i, m in enumerate(MODES):
    print(f"{m:+d} | {peaks[i, 0]:.2f} | {peaks[i, 1]:.3f} | {P_INT[i]:.5f} | "
          f"{P_LAPLACE[i]:.5f} | {P_PT[i]:.5f} | {SE_PT[i]:.5f}")
print(f"largest |P tempering - P integral| (1): {max(abs(P_PT-P_INT)):.5f}")
print(f"largest deviation / SE (1): {max(abs(P_PT-P_INT)/SE_PT):.2f}")
print(f"ensembles {ENSEMBLES}, burn-in {BURN}, kept sweeps {SWEEPS} (counts)")
print(f"effective draws, central mode: {P_PT[2]*(1-P_PT[2])/SE_PT[2]**2:.0f}")
print(f"sweeps per cold mode change: {ENSEMBLES*(SWEEPS-1)/changes:.1f}")
print("beta cold | beta hot | exchange sampled | exchange integral (all 1)")
for i in range(levels - 1):
    print(f"{BETAS[i]:.6f} | {BETAS[i+1]:.6f} | {swap_mean[i]:.4f} | "
          f"{swap_grid[i]:.4f}")
print(f"harmonic exchange rate at beta ratio {RATIO:.0f} (1): {HARMONIC:.4f}")
print(f"barrier from central mode to mode +1, in E (1): {barrier:.1f}")
print(f"plain chains leaving their mode: {left.sum()} of {len(left)}")
print(f"order cost m=1 (1): equal-slope {SIMPLE_COST:.3f}, "
      f"weighted {order_cost(1, LAM):.3f}, direct {direct_cost[1]:.3f}")
print(f"order cost m=2 (1): weighted {order_cost(2, LAM):.3f}, "
      f"direct {direct_cost[2]:.3f}")
print(f"spacing suggested for 1000:1 neighbour odds: {wide_spacing:.2f} nm")
print(f"cost there (1): target {TARGET:.3f}, direct {wide_cost:.3f}; "
      f"direct odds {np.exp(wide_cost):.0f}:1")
print(f"calibration, {TRIALS} trials (1): stated {stated.mean():.4f}, "
      f"correct {correct.mean():.4f}, SE {cal_se:.4f}")
print(f"film index +{INDEX_ERROR}: shift {mean_index-MEAN0:.3f} nm, "
      f"central P {p_index[2]:.4f}")
print(f"film dispersion {DISPERSION:.0e} /nm: shift {mean_disp-MEAN0:.3f} nm, "
      f"central P {p_disp[2]:.4f}")
print(f"reflectance scale +{100*GAIN_ERROR:.0f} %: shift "
      f"{mean_gain-MEAN0:.3f} nm, central P {p_gain[2]:.4f}")
print(f"polished back face adds R (1): {back_light:.4f}; "
      f"1 % of it: {0.01*back_light:.5f}")
print(f"channel width {CHANNEL_WIDTH:.0f} nm changes R by at most (1): {blur:.2e}")
print(f"birefringence {BIREFRINGENCE}, off-cut {OFFCUT:.0f} deg: "
      f"R change (1) {tilt:.2e}")
print("all tests passed")
```

Printed output:

```
indices (1): film 1.46, SiC 2.63
simulated thickness 1030 nm; prior 500-1500 nm
channels (nm): 629 631 633 635 637
chosen noise (sigma): 0.6 -0.9 0.3 0.8 -0.5
reflectance noise sigma (1): 0.004
simulated reflectance (1): 0.13705 0.12246 0.11846 0.11153 0.09736
fringe period: 216.78 nm; phase slope |g|: 0.09408 /rad
peak deviation: formula 0.656, integral 0.662 nm
mean thickness within central mode: 1030.091 nm
mode | peak nm | E (1) | P integral | P Laplace | P tempering | SE
-2 | 596.46 | 5.802 | 0.00498 | 0.00498 | 0.00484 | 0.00014
-1 | 813.27 | 2.358 | 0.15649 | 0.15649 | 0.15855 | 0.00219
+0 | 1030.09 | 1.066 | 0.57218 | 0.57218 | 0.56931 | 0.00375
+1 | 1246.92 | 1.892 | 0.25229 | 0.25229 | 0.25354 | 0.00290
+2 | 1463.78 | 4.786 | 0.01406 | 0.01406 | 0.01377 | 0.00032
largest |P tempering - P integral| (1): 0.00287
largest deviation / SE (1): 1.01
ensembles 200, burn-in 500, kept sweeps 6000 (counts)
effective draws, central mode: 17391
sweeps per cold mode change: 6.3
beta cold | beta hot | exchange sampled | exchange integral (all 1)
1.000000 | 0.333333 | 0.5174 | 0.5165
0.333333 | 0.111111 | 0.5997 | 0.6005
0.111111 | 0.037037 | 0.6330 | 0.6328
0.037037 | 0.012346 | 0.5550 | 0.5550
0.012346 | 0.004115 | 0.5742 | 0.5741
0.004115 | 0.001372 | 0.6142 | 0.6132
0.001372 | 0.000000 | 0.6452 | 0.6453
harmonic exchange rate at beta ratio 3 (1): 0.6667
barrier from central mode to mode +1, in E (1): 1749.6
plain chains leaving their mode: 0 of 500
order cost m=1 (1): equal-slope 1.090, weighted 1.057, direct 1.050
order cost m=2 (1): weighted 4.230, direct 4.165
spacing suggested for 1000:1 neighbour odds: 5.03 nm
cost there (1): target 6.908, direct 5.417; direct odds 225:1
calibration, 4000 trials (1): stated 0.4915, correct 0.4868, SE 0.0074
film index +0.005: shift -3.414 nm, central P 0.5757
film dispersion -3e-05 /nm: shift 0.003 nm, central P 0.5854
reflectance scale +2 %: shift 0.868 nm, central P 0.5438
polished back face adds R (1): 0.1609; 1 % of it: 0.00161
channel width 1 nm changes R by at most (1): 2.89e-06
birefringence 0.05, off-cut 4 deg: R change (1) 2.55e-05
all tests passed
```
